\section*{Does strong interlayer scattering guarantee Coulomb drag?}

\section*{Question}

I am modelling two graphene sheets separated by a few nanometres of boron nitride. Current flows in the active sheet, and I want the open-circuit field in the passive one. When I tune the passive sheet to charge neutrality, its thermally excited electrons and holes still scatter strongly off the carriers of the active sheet, and momentum passes between the sheets. Yet my second-order calculation gives no drag. Is this an error? If not, how general is the zero, and does it survive when collisions within each sheet are fast enough for hydrodynamics?

\section*{Answer}

The zero is correct at second order in the interlayer interaction, provided that the passive sheet is particle-hole symmetric. Scattering strength and drag are different sums over the same collisions: the first adds rates, the second adds changes of current, which can cancel.

\subsection*{What symmetry forbids}

Let the layers interact through $H_{12}=\sum U_{12}\,\delta\rho_1\delta\rho_2$, with densities measured from neutrality, no tunnelling and no magnetic field. Suppose a transformation $C$ leaves the Hamiltonian and equilibrium state of layer 2 unchanged but reverses $\delta\rho_2$ and the current $J_2$. For nearest-neighbour hopping on the honeycomb lattice, $C$ is $c_A\to c_A^\dagger$, $c_B\to-c_B^\dagger$. Then $n\to1-n$, while $c_A^\dagger c_B\to-c_Ac_B^\dagger=c_B^\dagger c_A$: the hopping energy is unchanged and the bond current changes sign. Interactions $\delta\rho_2\delta\rho_2$ within the layer are also unchanged.

Applying $C$ to layer 2 alone turns $U_{12}$ into $-U_{12}$ and $J_2$ into $-J_2$. The transconductivity $\sigma_D=J_2/E_1$ at $E_2=0$ is a correlation of $J_2$ with $J_1$, so
\begin{equation}
\sigma_D(U_{12})=-\sigma_D(-U_{12}).
\end{equation}
If $\sigma_D$ has a power series in $U_{12}$, its even terms vanish. Exchanging the layers gives the same result for a symmetric active layer. The first-order term vanishes too if the layers are translation invariant and keep the threefold symmetry of the honeycomb lattice. A uniform current could then correlate only with densities at $q=0$, but the total density is conserved, and the density difference between the sublattices is unchanged by the rotation, so it cannot correlate with a vector. The first term allowed is therefore the third.

A small system shows the powers. Take two six-site rings of spinless fermions with hopping $t$, nearest-neighbour repulsion $0.5t$ within each ring, $kT=t$, and interlayer coupling $u$ between facing sites and $0.4u$ between their neighbours. The active ring holds two particles. Diagonalizing the full Hamiltonian gives the $J_1J_2$ correlator, here at imaginary frequency $0.5t$ rather than in the dc limit. With three particles in the passive ring (half filling) it is $\pm1.06\times10^{-5}$ at $u=\pm0.1t$, and it grows 7.84-fold when $u$ doubles from $0.05t$, close to the factor 8 of a cubic law. With two particles in the passive ring, the part even in $u$ is $-2.36\times10^{-3}$ and grows 3.99-fold, as a quadratic law requires.

\subsection*{From collisions to drag}

Let $a\to b$ be a transition in one layer with wave-vector change $\mathbf q$ and energy change $\omega$. Let $\boldsymbol\ell=\mathbf v\tau(|\varepsilon|)$, where $\tau$ is the momentum-relaxation time. A field $E$ along $x$ in layer 1 exerts the force $-eE$ and gives
\begin{equation}
\delta f_1=f_1(1-f_1)\psi,\qquad \psi=-\frac{eE\,\ell_{1x}}{kT}.
\end{equation}
To first order, $f_a(1-f_b)$ changes by the fraction $(1-f_a)\psi_a-f_b\psi_b$, and the reverse factor $f_b(1-f_a)$ by $(1-f_b)\psi_b-f_a\psi_a$. Forward and reverse equilibrium rates are equal, so the net rate is the equilibrium rate $P_0$ times the difference of these fractions, $\psi_a-\psi_b=eE\,\Delta\ell_{1x}/kT$, with $\Delta\boldsymbol\ell=\boldsymbol\ell_b-\boldsymbol\ell_a$.

In layer 2 the steady state is $\delta f_2=\tau\,(\partial f_2/\partial t)_{\rm coll}$, so each net collision contributes $-e\,\Delta\ell_{2x}$ to $J_2$. A sum over all ordered transitions counts every forward-reverse pair twice, hence
\begin{equation}
\sigma_D=-\frac{e^2}{2kT}\sum P_0\,\Delta\ell_{1x}\Delta\ell_{2x}.
\end{equation}

Layer 1 gains $(\mathbf q,\omega)$ and layer 2 gains $(-\mathbf q,-\omega)$. For Fermi functions,
\begin{equation}
f_a(1-f_b)=\frac{f_a-f_b}{1-e^{-(\varepsilon_b-\varepsilon_a)/kT}},
\end{equation}
and the two denominators multiply to $(1-e^{-\omega/kT})(1-e^{\omega/kT})=-4\sinh^2(\omega/2kT)$. Define for each layer
\begin{align}
S&=g\!\int\!\frac{d^2k}{(2\pi)^2}\sum_{\lambda\lambda'}F_{ab}(f_a-f_b)\,\delta(\varepsilon_b-\varepsilon_a-\omega),\\
G&=\text{the same sum with the extra factor }\Delta\boldsymbol\ell\cdot\hat{\mathbf q},
\end{align}
where $g=4$ counts spin and valley, $\lambda=\pm$ labels the bands and $F_{ab}$ is the squared spinor overlap. Exchanging $a$ and $b$ reverses both $f_a-f_b$ and $\Delta\boldsymbol\ell$, so layer 2 at $(-\mathbf q,-\omega)$ contributes the vector $+\hat{\mathbf q}\,G_2(q,\omega)$. The golden rule supplies $2\pi|U_{12}|^2/\hbar$, the angular average of $\hat q_x^2$ is $1/2$, $d^2q/(2\pi)^2\to q\,dq/2\pi$, and the integrand is even in $\omega$. The factors combine as $\frac12\cdot2\pi\cdot\frac12\cdot\frac1{2\pi}\cdot2\cdot\frac14=\frac18$:
\begin{equation}
\sigma_D=\frac{e^2}{8\hbar kT}\int_0^\infty\! q\,dq\int_0^\infty\! d\omega\,
\frac{|U_{12}|^2G_1G_2}{\sinh^2(\omega/2kT)}.
\end{equation}
These formulas assume a mean free path long compared with $1/q$. In that limit $G$ is, up to constant factors, the nonlinear susceptibility: the dc current produced at second order by a potential wave. The symmetry argument for the zero does not need this limit.

\subsection*{Why $G$ vanishes while $S$ does not}

In graphene $\varepsilon=\lambda\hbar vk$ and $\mathbf v=\lambda v\hat{\mathbf k}$. At $\mu=0$, pair each transition with its particle-hole partner:
\begin{equation}
(\lambda,\mathbf k)\to(\lambda',\mathbf k+\mathbf q)
\quad\Longleftrightarrow\quad
(-\lambda',-\mathbf k-\mathbf q)\to(-\lambda,-\mathbf k).
\end{equation}
The partner has
\begin{itemize}
\item wave-vector change $-\mathbf k+(\mathbf k+\mathbf q)=\mathbf q$;
\item energy change $-\varepsilon_a+\varepsilon_b=\omega$;
\item the same overlap, $\frac12(1+\lambda\lambda'\cos\theta)$, with $\theta$ the angle between the wave vectors;
\item the same weight, $f(-\varepsilon_b)-f(-\varepsilon_a)=f_a-f_b$.
\end{itemize}
But $\mathbf v_{-\lambda}(-\mathbf k)=\mathbf v_\lambda(\mathbf k)$, so its change of $\boldsymbol\ell$ is $\boldsymbol\ell_a-\boldsymbol\ell_b$, the opposite of the original. The pair adds in $S$ and cancels in $G$.

The cancellation needs equal scattering times for electrons and holes, not just zero net density. To see the size of the effect, average over $\omega$ with weight $\exp[-((\omega-1.5kT)/0.3kT)^2]$ at $q=1.3\,kT/\hbar v$ and $\mu=0$, summing numerically over $\mathbf k$. With constant $\tau$, the ratio $G/S$ is $10^{-5}v\tau$, which is quadrature error. With times $1.3\tau$ for electrons and $0.7\tau$ for holes, it is $0.0176/0.117=0.15\,v\tau$.

\subsection*{Momentum still crosses}

Let layer 1 drift at velocity $\mathbf u$, so that $\psi=\hbar\mathbf u\cdot\mathbf k/kT$. The same steps, with $\Delta\boldsymbol\ell$ replaced by the momentum change $\pm\hbar\mathbf q$, give a force per area $\gamma\mathbf u$ on layer 2:
\begin{equation}
\gamma=\frac{\hbar}{8kT}\int_0^\infty\! q^3dq\int_0^\infty\! d\omega\,
\frac{|U_{12}|^2S_1S_2}{\sinh^2(\omega/2kT)}.
\end{equation}
This contains $S$, so it does not vanish at neutrality. With a static $U_{12}$ the integral would diverge logarithmically at $\omega=\hbar vq$, where $S_1$ and $S_2$ are both singular; the dynamic screening used below removes the divergence. The dragged fluid moves, but its electrons and holes move together and carry no net charge.

That answers the hydrodynamic question. Let fast intralayer collisions leave a drift $u_2$ and a conductivity $\sigma_Q$ for current relative to the drift, and let $\gamma_d u_2$ be the drag of disorder. Interlayer collisions also push the relative current directly. This push is odd in the net density of the passive layer, so it vanishes at neutrality too; it is neglected here, which requires intralayer collisions much faster than those with the other layer and with disorder. Let $n_i$ be electron density minus hole density. In the passive layer
\begin{align}
0&=-en_2u_2+\sigma_QE_2,\\
0&=-en_2E_2+\gamma(u_1-u_2)-\gamma_du_2.
\end{align}
The first line gives $u_2=\sigma_QE_2/(en_2)$. Inserting this in the second, with $J_1=-en_1u_1$ for an active layer dominated by drift, gives
\begin{equation}
\rho_D\equiv-\frac{E_2}{J_1}\bigg|_{J_2=0}
=\frac{\gamma n_2}{n_1\left[e^2n_2^2+(\gamma+\gamma_d)\sigma_Q\right]}.
\end{equation}
For $e^2n_2^2\gg(\gamma+\gamma_d)\sigma_Q$ this is the pure-drift value $\gamma/(e^2n_1n_2)$. As $n_2\to0$ it vanishes linearly, although the pure-drift value alone would diverge.

\subsection*{Numbers for graphene}

Take $T=200$ K ($kT=17.2$ meV), $v=10^6$ m/s, spacing $d=5$ nm and a rough dielectric constant $\kappa=4$. The active layer has $10^{11}$ electrons per cm$^2$. The interaction is dynamically screened in the random-phase approximation,
\begin{equation}
U_{12}=\frac{V_{12}}{(1+V\Pi_1)(1+V\Pi_2)-V_{12}^2\Pi_1\Pi_2},
\end{equation}
with $V=e^2/(2\epsilon_0\kappa q)$, $V_{12}=Ve^{-qd}$ and $\Pi_i$ the polarization of layer $i$. Here $|U_{12}|^2$ is even in $V_{12}$, so this approximation cannot produce the odd terms. For constant $\tau$ and mean free paths long compared with $1/q$ (about 40 nm at $q=kT/\hbar v$), to leading order, $\rho_D=\sigma_D/(\sigma_1\sigma_2)$ and $\tau$ cancels. Gaussian quadrature gives
\begin{center}
\begin{tabular}{rrr}
$n_2$ (cm$^{-2}$) & $\rho_D$ ($\Omega$) & friction rate (ps$^{-1}$)\\
$10^{11}$ & $11.7$ & $0.22$\\
$10^{10}$ & $2.2$ & $0.37$\\
$0$ & $0$ & $0.37$\\
$-10^{11}$ & $-11.7$ & $0.22$
\end{tabular}
\end{center}
The zero is a rounding residue of order $10^{-14}\,\Omega$. The friction rate is $\gamma/M_2$, where $M_2$ is the momentum per area and drift velocity of layer 2.

The rate is highest at neutrality because the inertia is lowest there. At $\mu=0$,
\begin{equation}
M_2=\frac{9\zeta(3)}{\pi}\,\frac{\hbar^2}{kT}\left(\frac{kT}{\hbar v}\right)^4
\approx6.5\times10^{-18}\ \mathrm{kg/m^2},
\end{equation}
so $\gamma\approx6.5\times10^{-18}\times3.7\times10^{11}=2.4\times10^{-6}$ kg\,m$^{-2}$s$^{-1}$. At $n_2=10^{11}$ cm$^{-2}$ the pure-drift resistivity is $105\,\Omega$, which means $\gamma=105\,e^2n_1n_2\approx2.7\times10^{-6}$ in the same units. The friction coefficient differs by about a tenth, while the drag goes from its full value to zero.

The nonzero entries are model estimates. At $n_2=10^{11}$ cm$^{-2}$:
\begin{itemize}
\item $\tau\propto|\varepsilon|$ gives $21\,\Omega$, and pure drift $105\,\Omega$. Of the variants computed here, the collision regime within the sheets changes the value most.
\item Rough anisotropic dielectric constants of boron nitride, 6.7 in plane and 3.6 out of plane, give $8.7\,\Omega$.
\item Interactions raise $v$ at low energy. A first-order logarithmic estimate of the rise between 0.12 eV (the Fermi energy at $10^{12}$ cm$^{-2}$) and $kT$ is 26\% of $v$; its effect on the drag is not included here.
\end{itemize}
Tunnelling is negligible: a 1.5 eV barrier with mass $0.5m_e$ gives a factor of about $10^{-19}$.

The zero itself is more robust within second order: it persists for $\tau\propto|\varepsilon|$ and for the anisotropic dielectric. Next-neighbour hopping $t'$ (roughly 0.1 eV against $t=3$ eV) breaks the band symmetry: apart from a constant, it shifts both bands the same way by $t'\varepsilon^2/t^2$, which at $\varepsilon=3kT$ is only about $6\times10^{-4}$ of $\varepsilon$. A residual density matters more, since $10^{10}$ cm$^{-2}$ already gives $2.2\,\Omega$. Charge puddles correlated between the sheets also evade the argument, because $C$ on one layer reverses their correlation; their contribution is not computed here. Nor is the third-order term. The static product $U_{12}\sqrt{\Pi_1\Pi_2}$ at $q=kT/\hbar v$ is 0.28 with the passive layer neutral, so higher orders cannot be dismissed as tiny. A nonzero signal at neutrality would therefore not contradict your calculation; it could come from one of these omitted effects, or from unequal scattering times of electrons and holes.
